# Why a saved density does not directly give a hybrid band structure: a program that tests the result

```python
"""
Result under test: a hybrid Hamiltonian is built from the density matrix, not
directly from the density. Two determinants with the same density can have
different exchange operators and give different hybrid bands.

Model: 1D crystal, cell length CELL, two electrons per cell (one filled band).
  h = kinetic + local(x) + ALPHA * K
  K(x,x') = -(1/2) gamma(x,x') w(x-x'), gamma = spin-summed density matrix
  w(x) = e^2 erfc(omega r)/r, r^2 = x^2 + soft^2
Orbitals are cell-periodic parts on a grid, normalized to sum |u|^2 = 1.
"hybrid" orbitals: self-consistent solution of h.
"local" orbitals: ground state of a purely local potential, same density.
"twisted" orbitals: hybrid orbitals times exp(i theta(x)), same density.
Energies in eV, lengths in angstrom.
"""
import numpy as np
from scipy import constants as sc
from scipy.special import erfc

HB2M = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e20       # eV angstrom^2
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10   # eV angstrom
CELL, POINTS, ALPHA, AMPLITUDE = 5.5, 25, 0.25, 0.5
OMEGA, SOFT, NK, TWIST, TEMPERATURE = 0.2, 1.0, 32, 1.0, 300.0

x = np.arange(POINTS) * CELL / POINTS
recip = 2 * np.pi * np.fft.fftfreq(POINTS, d=CELL / POINTS)
plane = np.exp(1j * np.outer(x, recip)) / np.sqrt(POINTS)
pair_index = (np.arange(POINTS)[:, None] - np.arange(POINTS)) % POINTS
cells = np.arange(-10, 11)
v_local = AMPLITUDE * np.cos(2 * np.pi * x / CELL)
edge = np.array([np.pi / CELL])


def mesh(nk):
    return (np.arange(nk) - (nk - 1) / 2) * 2 * np.pi / (nk * CELL)


def kinetic(q):
    energy = HB2M * (q[:, None] + recip)**2
    return (plane[None] * energy[:, None, :]) @ plane.conj().T


def interaction(s, omega, soft):
    r = np.sqrt(s**2 + soft**2)
    return COULOMB * erfc(omega * r) / r


def bloch_interaction(q, k, omega, soft):
    s = x[:, None] - cells * CELL
    p = (q[:, None] - k)[:, :, None, None]
    w = np.sum(np.exp(-1j * p * s) * interaction(s, omega, soft), axis=-1)
    return w[:, :, pair_index]


def exchange(orb, w):
    proj = orb[:, :, None] * orb.conj()[:, None, :]
    return -np.einsum('kij,qkij->qij', proj, w) / len(orb)


def density(orb):
    return 2 * np.mean(np.abs(orb)**2, axis=0)


def lowest(h):
    return np.linalg.eigh(h)[1][:, :, 0]


def projector_distance(a, b):
    pa = a[:, :, None] * a.conj()[:, None, :]
    pb = b[:, :, None] * b.conj()[:, None, :]
    return np.max(np.abs(pa - pb))


def self_consistent(orb, t, w):
    for step in range(1, 401):
        new = lowest(t + np.diag(v_local) + ALPHA * exchange(orb, w))
        change = projector_distance(new, orb)
        orb = new
        if change < 1e-11:
            return orb, step
    raise RuntimeError("exchange loop did not converge")


def find_local_potential(target, t):
    """Newton search for the local potential whose ground state has target."""
    v = v_local.copy()
    for _ in range(100):
        e, c = np.linalg.eigh(t + np.diag(v))
        orb = c[:, :, 0]
        residual = target - density(orb)
        if np.max(np.abs(residual)) < 1e-12:
            return v, orb
        trans = orb.conj()[:, :, None] * c[:, :, 1:]
        weighted = trans / (e[:, :1] - e[:, 1:])[:, None, :]
        chi = 4 * np.einsum('kiu,kju->ij', weighted, trans.conj()).real / len(t)
        dv = np.linalg.lstsq(chi, residual, rcond=1e-10)[0]
        v = v + dv * min(1.0, 1.0 / np.max(np.abs(dv)))
    raise RuntimeError("density inversion did not converge")


def bands(q, orb, k, omega=OMEGA, soft=SOFT):
    w = bloch_interaction(q, k, omega, soft)
    h = kinetic(q) + np.diag(v_local) + ALPHA * exchange(orb, w)
    return np.linalg.eigvalsh(h)[:, :2]


def edge_gap(orb, k, omega=OMEGA, soft=SOFT):
    e = bands(edge, orb, k, omega, soft)[0]
    return e[1] - e[0]


def expectation(orb, operator):
    return np.mean(np.einsum('ki,kij,kj->k', orb.conj(), operator, orb).real)


def solve_pair(nk, omega=OMEGA, soft=SOFT):
    k = mesh(nk)
    t = kinetic(k)
    w = bloch_interaction(k, k, omega, soft)
    bare = lowest(t + np.diag(v_local))
    hyb, _ = self_consistent(bare, t, w)
    v_s, loc = find_local_potential(density(hyb), t)
    return k, t, w, bare, hyb, v_s, loc


k, t, w, bare, hyb, v_s, loc = solve_pair(NK)
n = density(hyb)
point_to_length = POINTS / CELL

# Grid is fine enough: the highest density harmonic is negligible.
assert np.abs(np.fft.fft(n)[POINTS // 2]) < 1e-7

# Bloch form of exchange against a direct sum over the crystal.
rng = np.random.default_rng(1)
q_test = np.array([0.137])
f = rng.normal(size=POINTS) + 1j * rng.normal(size=POINTS)
far = (x[None] + cells[:, None] * CELL).ravel()
psi_near = hyb * np.exp(1j * np.outer(k, x))
psi_far = np.tile(hyb, (1, len(cells))) * np.exp(1j * np.outer(k, far))
half_gamma = psi_near.T @ psi_far.conj() / NK
kernel = -half_gamma * interaction(x[:, None] - far, OMEGA, SOFT)
direct = kernel @ (np.exp(1j * q_test[0] * far) * np.tile(f, len(cells)))
k_q = exchange(hyb, bloch_interaction(q_test, k, OMEGA, SOFT))[0]
assert np.max(np.abs(direct - np.exp(1j * q_test[0] * x) * (k_q @ f))) < 1e-8

# Same density, different density matrix, different exchange operator.
mismatch = np.max(np.abs(density(loc) - n)) / np.max(n)
assert mismatch < 1e-10
w_edge = bloch_interaction(edge, k, OMEGA, SOFT)
k_diff = ALPHA * (exchange(loc, w_edge) - exchange(hyb, w_edge))[0]
operator_gap = np.max(np.abs(np.linalg.eigvalsh(k_diff)))
moved = 1 - np.mean(np.abs(np.sum(hyb.conj() * loc, axis=1))**2)
assert operator_gap > 1e-4 and moved > 1e-7

gap_hyb, gap_loc = edge_gap(hyb, k), edge_gap(loc, k)
assert abs(gap_loc - gap_hyb) > 1e-4
e_ks = np.linalg.eigvalsh(kinetic(edge) + np.diag(v_s))[0]
e_bare = np.linalg.eigvalsh(kinetic(edge) + np.diag(v_local))[0]

# Each determinant minimizes its own functional at the common density.
t_hyb, t_loc = 2 * expectation(hyb, t), 2 * expectation(loc, t)
x_hyb = expectation(hyb, exchange(hyb, w))
x_loc = expectation(loc, exchange(loc, w))
assert t_loc < t_hyb
assert t_hyb + ALPHA * x_hyb < t_loc + ALPHA * x_loc

# Phase-twisted orbitals: same density, known kinetic cost.
theta = TWIST * np.sin(2 * np.pi * x / CELL)
slope = TWIST * 2 * np.pi / CELL * np.cos(2 * np.pi * x / CELL)
twisted = hyb * np.exp(1j * theta)
twist_mismatch = np.max(np.abs(density(twisted) - n)) / np.max(n)
twist_cost = 2 * expectation(twisted, t) - t_hyb
assert twist_mismatch < 1e-12
assert abs(twist_cost - HB2M * np.sum(n * slope**2)) < 1e-6
gap_twist = edge_gap(twisted, k)
assert abs(gap_twist - gap_hyb) > 1e-3

# Cure: local potential held fixed, orbitals iterated from the wrong set.
cured, steps = self_consistent(loc, t, w)
gap_cured = edge_gap(cured, k)
assert abs(gap_cured - gap_hyb) < 1e-8
assert np.max(np.abs(density(cured) - n)) < 1e-9

# Band path from mesh orbitals; the zone edge is not a mesh point.
path = np.linspace(0, edge[0], 21)
e_hyb, e_loc = bands(path, hyb, k), bands(path, loc, k)
assert np.argmax(e_hyb[:, 0]) == 20 and np.argmin(e_hyb[:, 1]) == 20
assert np.min(np.abs(k - edge[0])) > 1e-3
k2 = mesh(2 * NK)
hyb2, _ = self_consistent(lowest(kinetic(k2) + np.diag(v_local)), kinetic(k2),
                          bloch_interaction(k2, k2, OMEGA, SOFT))
mesh_error = abs(edge_gap(hyb2, k2) - gap_hyb)
assert mesh_error < 1e-5

# Exception: if the only occupied orbital is real and nodeless, as in the two
# ground states compared here, the density does fix exchange.
one = solve_pair(1)
w_one = bloch_interaction(edge, one[0], OMEGA, SOFT)
single_diff = ALPHA * np.max(np.abs(exchange(one[4], w_one)
                                    - exchange(one[6], w_one)))
assert single_diff < 1e-7

# Size of effects left out or set by model choices.
variants = []
for omega, soft in ((OMEGA, 0.8), (OMEGA, 1.5), (0.3, SOFT)):
    r = solve_pair(NK, omega, soft)
    g = edge_gap(r[4], r[0], omega, soft)
    variants.append((omega, soft, g, edge_gap(r[6], r[0], omega, soft) - g))
kt = sc.k * TEMPERATURE / sc.e
thermal = 1 / (np.exp(gap_hyb / (2 * kt)) + 1)
gap_from_bare = edge_gap(bare, k)
bare_mismatch = np.max(np.abs(density(bare) - n)) / np.max(n)

print(f"cell length {CELL} angstrom, grid points {POINTS}, k points {NK}")
print(f"local potential amplitude {AMPLITUDE} eV, exchange fraction {ALPHA}")
print(f"omega {OMEGA} 1/angstrom, softening length {SOFT} angstrom")
print(f"density minimum {n.min()*point_to_length:.4f} electrons/angstrom")
print(f"density maximum on grid {n.max()*point_to_length:.4f} electrons/angstrom")
print("-- two ground states with one density --")
print(f"largest density mismatch / largest density {mismatch:.1e}")
print(f"fraction of occupied space that differs {moved:.3e}")
print(f"largest |eigenvalue| of alpha*(K_local-K_hybrid) {operator_gap:.5f} eV")
print(f"T(hybrid)-T(local) {t_hyb-t_loc:.6f} eV/cell")
print(f"Ex(hybrid) {x_hyb:.5f}, Ex(local) {x_loc:.5f} eV/cell")
total_diff = t_loc + ALPHA * x_loc - t_hyb - ALPHA * x_hyb
print(f"(T+alpha Ex): local minus hybrid {total_diff:.6f} eV/cell")
print("-- zone-edge gaps --")
print(f"self-consistent hybrid {gap_hyb:.5f} eV")
print(f"one shot, exchange from local orbitals {gap_loc:.5f} eV")
print(f"  error {gap_loc-gap_hyb:+.5f} eV")
print(f"one shot, exchange from twisted orbitals {gap_twist:.5f} eV")
print(f"  error {gap_twist-gap_hyb:+.5f} eV")
print(f"gap of the density-matching local potential {e_ks[1]-e_ks[0]:.5f} eV")
print(f"v_loc alone, exchange dropped {e_bare[1]-e_bare[0]:.5f} eV")
print(f"after iterating from local orbitals {gap_cured:.5f} eV, steps {steps}")
print(f"twist amplitude {TWIST} rad, kinetic cost {twist_cost:.4f} eV/cell")
print(f"twisted density mismatch / largest density {twist_mismatch:.1e}")
print("-- bands: k*a/pi, then valence and conduction energy in eV --")
for i in (0, 10, 20):
    print(f"{path[i]/edge[0]:.1f} hybrid {e_hyb[i,0]:.4f} {e_hyb[i,1]:.4f}"
          f" | one shot, local {e_loc[i,0]:.4f} {e_loc[i,1]:.4f}")
print(f"gap change on doubling the k mesh {mesh_error:.1e} eV")
print(f"one occupied orbital: largest alpha*K difference {single_diff:.1e} eV")
print("-- model choices and neglected effects --")
for omega, soft, g, err in variants:
    print(f"omega {omega} 1/angstrom, softening {soft} angstrom:"
          f" gap {g:.4f} eV, one-shot error {err:+.5f} eV")
print(f"edge-state thermal occupation at {TEMPERATURE:.0f} K {thermal:.1e}")
print(f"one shot from v_loc orbitals: gap {gap_from_bare:.5f} eV")
print(f"  error {gap_from_bare-gap_hyb:+.5f} eV")
print(f"  their density mismatch / largest density {bare_mismatch:.4f}")
print("OK")
```

Running it gives:

```
cell length 5.5 angstrom, grid points 25, k points 32
local potential amplitude 0.5 eV, exchange fraction 0.25
omega 0.2 1/angstrom, softening length 1.0 angstrom
density minimum 0.1665 electrons/angstrom
density maximum on grid 0.5879 electrons/angstrom
-- two ground states with one density --
largest density mismatch / largest density 5.2e-12
fraction of occupied space that differs 1.927e-04
largest |eigenvalue| of alpha*(K_local-K_hybrid) 0.00762 eV
T(hybrid)-T(local) 0.001317 eV/cell
Ex(hybrid) -5.96390, Ex(local) -5.95278 eV/cell
(T+alpha Ex): local minus hybrid 0.001464 eV/cell
-- zone-edge gaps --
self-consistent hybrid 1.32266 eV
one shot, exchange from local orbitals 1.31042 eV
  error -0.01225 eV
one shot, exchange from twisted orbitals 1.08463 eV
  error -0.23803 eV
gap of the density-matching local potential 0.96934 eV
v_loc alone, exchange dropped 0.49968 eV
after iterating from local orbitals 1.32266 eV, steps 18
twist amplitude 1.0 rad, kinetic cost 5.0721 eV/cell
twisted density mismatch / largest density 2.1e-16
-- bands: k*a/pi, then valence and conduction energy in eV --
0.0 hybrid -1.5368 4.4665 | one shot, local -1.5376 4.4685
0.5 hybrid -1.1740 2.1397 | one shot, local -1.1733 2.1386
1.0 hybrid -0.5098 0.8128 | one shot, local -0.5038 0.8066
gap change on doubling the k mesh 1.4e-10 eV
one occupied orbital: largest alpha*K difference 3.0e-15 eV
-- model choices and neglected effects --
omega 0.2 1/angstrom, softening 0.8 angstrom: gap 1.5659 eV, one-shot error -0.01329 eV
omega 0.2 1/angstrom, softening 1.5 angstrom: gap 0.9879 eV, one-shot error -0.00863 eV
omega 0.3 1/angstrom, softening 1.0 angstrom: gap 1.0976 eV, one-shot error -0.00518 eV
edge-state thermal occupation at 300 K 7.8e-12
one shot from v_loc orbitals: gap 1.03371 eV
  error -0.28895 eV
  their density mismatch / largest density 0.1453
OK
```
